# Free-energy error from keeping only the lowest conformer: a numerical check

```python
# Result under test: keeping only the lowest conformer misses dF = -kT ln sum_i exp(-D_i/kT)
# (= -kT ln N for N degenerate wells, the lowest included). For m torsions with neighbour
# coupling dF_m = -kT ln(A+ l+^m + A- l-^m), asymptotically linear in m with slope -kT ln l+.
# Rotor: H = -B d2/dphi2 + V1/2 (1-cos phi) + V3/2 (1-cos 3phi); trans at phi = 0.
# eps: gauche energy, sigma: gauche/trans weight, w: g+g- penalty, omega = exp(-w/kT).
# Energies in kJ/mol.
import numpy as np
from scipy import constants as C
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.special import i0e, i1e

R = C.R / 1000; T = 298.15; kT = R * T; beta = 1 / kT
B, V3, V1, w = 0.02, 12.0, 4.0, 8.0
kcal = 1 / C.calorie
pot = lambda p, a, c: a / 2 * (1 - np.cos(p)) + c / 2 * (1 - np.cos(3 * p))
zsum = lambda H: np.exp(-beta * np.linalg.eigvalsh(H)).sum()
qho = lambda hw, b: 1 / (2 * np.sinh(b * hw / 2))

def ring(a, c, M=120):
    m = np.arange(-M, M + 1); d = abs(m[:, None] - m[None, :])
    return m, np.diag(B * m**2 + (a + c) / 2) - a / 4 * (d == 1) - c / 4 * (d == 3)

gx, gw = np.polynomial.legendre.leggauss(500)
def z_basin(lo, hi, a, c, n=90):  # hard walls at lo and hi, sine basis
    L = hi - lo; p = lo + L * (gx + 1) / 2; k = np.arange(1, n + 1) * np.pi / L
    S = np.sqrt(2 / L) * np.sin(np.outer(k, p - lo))
    return zsum(np.diag(B * k**2) + (S * (gw * L / 2 * pot(p, a, c))) @ S.T)

print(f"T = {T} K, kT = {kT:.4f} kJ/mol")
print(f"B = {B}, V3 = {V3}, V1 = {V1}, w = {w} kJ/mol")

# three degenerate wells
m, H = ring(0, V3); Z = zsum(H); Z0 = z_basin(-np.pi / 3, np.pi / 3, 0, V3)
hw = 3 * np.sqrt(B * V3); u = beta * hw
deficit = 3 * np.exp(-beta * V3) / (2 * np.cos(u / 2))
assert Z > 3 * Z0 and abs((Z - 3 * Z0) / deficit - 1) < 0.03
sh = -kT * np.log(Z / Z0)
assert abs(sh + kT * np.log(3)) < 0.01 and abs(sh + kT * np.log(2)) > 0.9
print(f"V1=0: hbar omega = {hw:.4f} kJ/mol, u = {u:.4f}, x = {beta*V3/2:.4f}")
print(f"V1=0: Z ring = {Z:.4f}, Z one basin = {Z0:.4f}, Z/Z0 = {Z/Z0:.4f}")
print(f"V1=0: Z-3Z0 = {Z-3*Z0:.5f}, wall formula = {deficit:.5f}")
print(f"V1=0: exact shift = {sh:.4f} kJ/mol")
print(f"-kT ln3 = {-kT*np.log(3):.4f} kJ/mol = {-kT*np.log(3)*kcal:.4f} kcal/mol")
print(f"-kT ln2 = {-kT*np.log(2):.4f} kJ/mol")
for c in (V3, 0.1):
    Zc = zsum(ring(0, c)[1]); uc = beta * 3 * np.sqrt(B * c); x = beta * c / 2
    anh = np.sqrt(2 * np.pi * x) * i0e(x)
    Zwk = 3 / uc * anh * (1 - uc**2 / 24 * i1e(x) / i0e(x))
    assert abs(Zwk / Zc - 1) < 1e-3
    r = Zc / (3 * qho(uc, 1.0))
    print(f"V3={c}: Z = {Zc:.4f}, semiclassical = {Zwk:.4f}, anharm factor = {anh:.4f}")
    print(f"V3={c}: Z/(3 q_HO) = {r:.4f}, -kT ln of it = {-kT*np.log(r):.4f} kJ/mol")
assert abs(np.sqrt(100 * np.pi) * i0e(50.0) - 1 - 1 / 400) < 1e-4

# methyl-type rotor: spin weights from the cyclic permutation of three spins 1/2
P = np.zeros((8, 8))
for s in range(8):
    P[((s << 1) & 7) | (s >> 2), s] = 1
ev = np.linalg.eigvals(P)
g = [int(np.sum(abs(ev - np.exp(-2j * np.pi * k / 3)) < 1e-8)) for k in range(3)]
Zme = sum(g[k] * zsum(H[np.ix_(m % 3 == k, m % 3 == k)]) for k in range(3)) / 8
assert sum(g) == 8 and abs(Zme / Z0 - 1) < 5e-3
print(f"methyl: spin weights {g}, Z/(8 Z0) = {Zme/Z0:.4f}")

# near-degenerate spectra: bounds and cumulant expansion
rng = np.random.default_rng(1)
shift = lambda D: -kT * np.log(np.exp(-beta * D).sum())
for _ in range(300):
    D = np.append(0, rng.exponential(rng.uniform(0.1, 8), rng.integers(1, 30)))
    lo = -kT * np.log(len(D))
    assert lo <= shift(D) <= min(0, lo + D.mean()) + 1e-12
def remainder(s):
    D = s * np.linspace(0, 1, 12)**3
    return shift(D) - (-kT * np.log(12) + D.mean() - beta * D.var() / 2)
ratio = remainder(0.4) / remainder(0.2)
assert 7 < ratio < 9
print(f"cumulant remainder ratio on halving the spread = {ratio:.3f}")

# trans/gauche rotor
def wells(a, c):
    dV = lambda p: a / 2 * np.sin(p) + 1.5 * c * np.sin(3 * p)
    hwf = lambda p: np.sqrt(2 * B * (a / 2 * np.cos(p) + 4.5 * c * np.cos(3 * p)))
    pg = brentq(dV, 1.8, 2.3); pb = brentq(dV, 0.8, 1.4)
    return pg, pb, pot(pg, a, c), hwf(0.0), hwf(pg)
def sigma_h(a, c, b):
    _, _, e, ht, hg = wells(a, c)
    return np.exp(-b * e) * qho(hg, b) / qho(ht, b)
def one_rotor(c):
    pb = wells(V1, c)[1]
    ex = -kT * np.log(zsum(ring(V1, c)[1]) / z_basin(-pb, pb, V1, c))
    return ex, -kT * np.log(1 + 2 * sigma_h(V1, c, beta))
ex, ha = one_rotor(V3); ex4, ha4 = one_rotor(4 * V3)
assert abs(ex - ha) < 0.05 and abs(ex4 - ha4) < abs(ex - ha)
pg, pb, eps, ht, hg = wells(V1, V3); sig = sigma_h(V1, V3, beta); om = np.exp(-beta * w)
dg = -kT * np.log(sig)
print(f"gauche at {np.degrees(pg):.2f} deg, barrier at {np.degrees(pb):.2f} deg")
print(f"eps = {eps:.4f}, barrier t-g = {pot(pb,V1,V3):.3f} kJ/mol")
print(f"hbar omega trans = {ht:.4f}, gauche = {hg:.4f} kJ/mol")
print(f"sigma = {sig:.4f}, Delta_g = {dg:.4f} kJ/mol, omega = {om:.4f}")
print(f"one rotor shift: exact {ex:.4f}, harmonic sum {ha:.4f} kJ/mol")
print(f"same with V3={4*V3}: exact {ex4:.4f}, harmonic {ha4:.4f} kJ/mol")

# discrete chain
def roots(s, o):
    t = s * (1 + o); d = np.sqrt((1 - t)**2 + 8 * s)
    lp, lm = (1 + t + d) / 2, (1 + t - d) / 2
    return lp, lm, (1 + 2 * s - lm) / (lp - lm)
def z_closed(n, s, o):
    lp, lm, A = roots(s, o)
    return A * lp**n + (1 - A) * lm**n
def strings(n):  # 0 = t, 1 = g+, 2 = g-
    s = np.indices((3,) * n).reshape(n, -1)
    return s, (s > 0).sum(0), (s[:-1] * s[1:] == 2).sum(0)
def z_enum(n, s, o):
    _, ng, nc = strings(n)
    return (s**ng * o**nc).sum()
for s_, o_ in ((sig, om), (1.0, 0.0), (1.0, 1.0), (0.7, 0.3)):
    ze = [z_enum(n, s_, o_) for n in range(1, 11)]
    for n in range(1, 11):
        assert abs(ze[n - 1] / z_closed(n, s_, o_) - 1) < 1e-10
    assert abs(np.log(ze[9] / ze[8]) - np.log(roots(s_, o_)[0])) < 1e-5
lp, lm, Ap = roots(sig, om); slope = -kT * np.log(lp)
print(f"lambda+ = {lp:.4f}, lambda- = {lm:.4f}, A+ = {Ap:.4f}")
print(f"slope = {slope:.4f} kJ/mol = {slope*kcal:.4f} kcal/mol per rotor")
print(f"offset -kT ln A+ = {-kT*np.log(Ap):.4f} kJ/mol")
l10 = roots(1.0, 0.0)[0]
print(f"sigma=1, omega=0: lambda+ = {l10:.4f}, slope = {-kT*np.log(l10):.4f} kJ/mol")
print("sigma=1, omega=0 counts m=1..5:", [round(z_enum(n, 1.0, 0.0)) for n in range(1, 6)])
print("shift kJ/mol: m, 3^m, degenerate, uncoupled, coupled")
for n in (1, 2, 4, 6, 8, 10):
    print(f"  {n} {3**n} {-n*kT*np.log(3):.3f} {n*ha:.3f} {-kT*np.log(z_enum(n,sig,om)):.3f}")

# continuous classical chain; g+g- repulsion is a smoothed plateau of height w over the
# gauche basins, close to the discrete model by construction (other shapes can differ more)
step = lambda p, c: 0.5 * (1 + np.tanh(6 * (np.cos(p - c) - 0.5)))
def grid(n):
    h = 2 * np.pi / n; p = -np.pi + h * (np.arange(n) + 0.5)
    sp, sm = step(p, 2 * np.pi / 3), step(p, -2 * np.pi / 3)
    W = w * (np.outer(sp, sm) + np.outer(sm, sp))
    return pot(p, V1, V3), W, np.clip((pb - abs(p)) / h + 0.5, 0, 1)
bz = lambda p: np.exp(-beta * pot(p, V1, V3))
sig_cl = quad(bz, pb, np.pi)[0] / quad(bz, -pb, pb)[0]
print(f"classical basin sigma = {sig_cl:.4f}")
V, W, mask = grid(48)
for n in (2, 3, 4):
    E = np.zeros((48,) * n); Mk = np.ones((48,) * n)
    for i in range(n):
        a = [1] * n; a[i] = 48
        E += V.reshape(a); Mk *= mask.reshape(a)
        if i < n - 1:
            a[i + 1] = 48; E += W.reshape(a)
    E = np.exp(-beta * E)
    fq = -kT * np.log(E.sum() / (E * Mk).sum()); fr = -kT * np.log(z_closed(n, sig_cl, om))
    assert abs(fq - fr) < 0.015 * n
    assert abs(fq + n * kT * np.log(1 + 2 * sig_cl)) > 0.1 * (n - 1)
    print(f"continuous m={n}: quadrature {fq:.4f}, discrete {fr:.4f} kJ/mol")
V, W, mask = grid(240)
top = lambda p: np.linalg.eigvalsh(np.sqrt(np.outer(p, p)) * np.exp(-beta * W))[-1]
pb_w = np.exp(-beta * V)
sk = -kT * np.log(top(pb_w) / top(pb_w * mask)); sr = -kT * np.log(roots(sig_cl, om)[0])
assert abs(sk - sr) < 0.015
print(f"continuous slope: kernel {sk:.4f}, discrete {sr:.4f} kJ/mol")

# worked chain, m = 8
n = 8; st, ng, nc = strings(n); wt = sig**ng * om**nc; Z8 = wt.sum()
F8 = -kT * np.log(z_closed(n, sig, om))
orb = {}
for col, x in zip(map(tuple, st.T), wt):
    orb[min(col, col[::-1])] = x / (2 if col == col[::-1] else 1)
assert abs(sum(orb.values()) / 0.5 / z_closed(n, sig, om) - 1) < 1e-10
p = wt / Z8; mean_ng = (p * ng).sum(); TS = -kT * (p * np.log(p)).sum()
Ff = lambda de, dw: -kT * np.log(z_closed(n, sig * np.exp(-beta * de), om * np.exp(-beta * dw)))
d = 1e-4
ng_fd = (Ff(d, 0) - Ff(-d, 0)) / (2 * d); nc_fd = (Ff(0, d) - Ff(0, -d)) / (2 * d)
assert abs(ng_fd - mean_ng) < 1e-6
meanD = ng_fd * dg + nc_fd * w
assert abs(meanD - TS - F8) < 1e-6
cum = np.cumsum(np.sort(wt)[::-1]); need = int(np.argmax(kT * np.log(Z8 / cum) < 1.0)) + 1
print(f"m=8: Z = {Z8:.3f}, shift = {F8:.3f} kJ/mol = {F8*kcal:.3f} kcal/mol")
print(f"m=8: all-trans population = {1/Z8:.4f}")
print(f"m=8: distinct conformers if ends identical = {len(orb)}")
print(f"m=8: <n_g> = {mean_ng:.3f}, <n_g+g-> = {nc_fd:.4f}")
print(f"m=8: <Delta> = {meanD:.3f}, T S_mix = {TS:.3f} kJ/mol")
print(f"m=8: lowest strings needed for 1 kJ/mol = {need} of {3**n}")
print(f"m=8: eps error 0.5 kJ/mol: linear {0.5*mean_ng:.3f}, full {Ff(0.5,0)-F8:.3f} kJ/mol")

# rigid form lying dE below the all-trans chain
dE = 6.0
so = lambda t: (sigma_h(V1, V3, 1 / (R * t)), np.exp(-w / (R * t)))
Tc = brentq(lambda t: dE - R * t * np.log(z_closed(n, *so(t))), 100, 400)
rigid = lambda t, z: np.exp(dE / (R * t)) / (np.exp(dE / (R * t)) + z)
assert abs(rigid(Tc, z_enum(n, *so(Tc))) - 0.5) < 1e-8
assert rigid(T, 1) > 0.5 > rigid(T, Z8)
print(f"rigid form {dE} kJ/mol below all-trans; F(chain)-F(rigid) = {dE+F8:.3f} kJ/mol")
print(f"rigid population: lowest only {rigid(T,1):.4f}, full {rigid(T,Z8):.4f}")
print(f"crossover T = {Tc:.1f} K, sigma = {so(Tc)[0]:.4f}, Z = {z_closed(n,*so(Tc)):.3f}")
print("done: every assertion held")
```

Printed output:

```
T = 298.15 K, kT = 2.4790 kJ/mol
B = 0.02, V3 = 12.0, V1 = 4.0, w = 8.0 kJ/mol
V1=0: hbar omega = 1.4697 kJ/mol, u = 0.5929, x = 2.4204
V1=0: Z ring = 5.3720, Z one basin = 1.7865, Z/Z0 = 3.0069
V1=0: Z-3Z0 = 0.01239, wall formula = 0.01239
V1=0: exact shift = -2.7291 kJ/mol
-kT ln3 = -2.7234 kJ/mol = -0.6509 kcal/mol
-kT ln2 = -1.7183 kJ/mol
V3=12.0: Z = 5.3720, semiclassical = 5.3713, anharm factor = 1.0734
V3=12.0: Z/(3 q_HO) = 1.0772, -kT ln of it = -0.1845 kJ/mol
V3=0.1: Z = 19.3410, semiclassical = 19.3410, anharm factor = 0.3489
V3=0.1: Z/(3 q_HO) = 0.3490, -kT ln of it = 2.6098 kJ/mol
methyl: spin weights [4, 2, 2], Z/(8 Z0) = 1.0023
cumulant remainder ratio on halving the spread = 8.001
gauche at 118.13 deg, barrier at 61.87 deg
eps = 2.9717, barrier t-g = 13.028 kJ/mol
hbar omega trans = 1.4967, gauche = 1.4532 kJ/mol
sigma = 0.3108, Delta_g = 2.8965 kJ/mol, omega = 0.0397
one rotor shift: exact -1.2130, harmonic sum -1.1985 kJ/mol
same with V3=48.0: exact -1.1697, harmonic -1.1693 kJ/mol
lambda+ = 1.5196, lambda- = -0.1964, A+ = 1.0595
slope = -1.0373 kJ/mol = -0.2479 kcal/mol per rotor
offset -kT ln A+ = -0.1432 kJ/mol
sigma=1, omega=0: lambda+ = 2.4142, slope = -2.1849 kJ/mol
sigma=1, omega=0 counts m=1..5: [3, 7, 17, 41, 99]
shift kJ/mol: m, 3^m, degenerate, uncoupled, coupled
  1 3 -2.723 -1.199 -1.199
  2 9 -5.447 -2.397 -2.216
  4 81 -10.894 -4.794 -4.293
  6 729 -16.340 -7.191 -6.367
  8 6561 -21.787 -9.588 -8.442
  10 59049 -27.234 -11.985 -10.517
classical basin sigma = 0.3140
continuous m=2: quadrature -2.2287, discrete -2.2322 kJ/mol
continuous m=3: quadrature -3.2731, discrete -3.2798 kJ/mol
continuous m=4: quadrature -4.3145, discrete -4.3242 kJ/mol
continuous slope: kernel -1.0417, discrete -1.0448 kJ/mol
m=8: Z = 30.128, shift = -8.442 kJ/mol = -2.018 kcal/mol
m=8: all-trans population = 0.0332
m=8: distinct conformers if ends identical = 3321
m=8: <n_g> = 2.492, <n_g+g-> = 0.0178
m=8: <Delta> = 7.359, T S_mix = 15.801 kJ/mol
m=8: lowest strings needed for 1 kJ/mol = 271 of 6561
m=8: eps error 0.5 kJ/mol: linear 1.246, full 1.178 kJ/mol
rigid form 6.0 kJ/mol below all-trans; F(chain)-F(rigid) = -2.442 kJ/mol
rigid population: lowest only 0.9184, full 0.2719
crossover T = 251.1 K, sigma = 0.2484, Z = 17.710
done: every assertion held
```
